\section*{Office hours: limits of the depletion width}

\textbf{Student:} The depletion width is one square root. What is there to scale?

\textbf{Lecturer:} The gate voltage is shared with the oxide. Take uniform, fully ionised p-type silicon at $x>0$, Boltzmann statistics, a charge-free oxide and a metal gate. Let $\psi=0$ in the bulk, $V=V_G-V_{FB}\ge 0$ and $C_{ox}=\varepsilon_{ox}/t_{ox}$. The depletion approximation sets the charge density to $-qN_A$ for $0<x<W$ and to zero beyond. With $a=qN_A/\varepsilon$ and $\lambda=\varepsilon/C_{ox}$,
\begin{equation}
\psi=\tfrac{a}{2}(W-x)^2=\psi_s\left(1-\tfrac{x}{W}\right)^2,\qquad V=\tfrac{a}{2}W^2+a\lambda W .
\end{equation}
Volt and length are the two dimensions in $a,\lambda,V$, so $W/\lambda$ depends on one group:
\begin{equation}
W=\lambda\left(\sqrt{1+v}-1\right),\qquad v=\frac{2V}{a\lambda^2}=\frac{4V}{\gamma^2},\qquad \gamma=\frac{\sqrt{2q\varepsilon N_A}}{C_{ox}} .
\end{equation}
Hence $\psi_s=aW^2/2=(\sqrt{\gamma^2/4+V}-\gamma/2)^2$.

\textbf{Student:} So three parameters, one knob?

\textbf{Lecturer:} Yes. Raising $V$, thinning the oxide or lowering $N_A$ raises $v$:
\begin{equation}
\frac{W}{\lambda}\simeq\frac v2-\frac{v^2}{8}\ \ (v\ll1),\qquad
\frac{W}{\lambda}\simeq\sqrt v-1\ \ (v\gg1).
\end{equation}
The leading terms meet at $v=4$, or $V=\gamma^2$.

\textbf{Student:} Then at small $V$, $\psi_s\simeq V^2/\gamma^2$.

\textbf{Lecturer:} Only if holes are still expelled. Keep them, $p=N_Ae^{-\psi/\phi_t}$ with $\phi_t=kT/q$, and omit electrons. Integrating Poisson's equation once gives the surface field $aW_h$. With $u=\psi_s/\phi_t$ and $L_D=\sqrt{\phi_t/a}$,
\begin{equation}
W_h=L_D\sqrt{2(u-1+e^{-u})}\simeq
\begin{cases}L_D\sqrt{2u}\,\left(1-\frac{1}{2u}\right), & u\gg1\\[2pt] L_D\,u\left(1-\frac u6\right), & u\ll1.\end{cases}
\end{equation}
The leading terms meet at $u=2$. Putting $W_h$ into the oxide drop gives, for $V\to0$ and $\kappa=\lambda/L_D$,
\begin{equation}
\psi_s\simeq\frac{V}{1+\kappa}\left[1+\frac{\kappa V}{6(1+\kappa)^2\phi_t}\right].
\end{equation}
This is linear. Your quadratic law needs $\phi_t\ll\psi_s\ll\gamma^2$, hence $\kappa\gg1$, since $\gamma^2=2\kappa^2\phi_t$.

\textbf{Student:} Does my window exist for a thin oxide?

\textbf{Lecturer:} Take $N_A=3 \times 10^{18}\ \mathrm{cm^{-3}}$, $t_{ox}=1.5$ nm and $T=300$ K. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute); for the oxide I assume 3.9. Then $\lambda=4.50$ nm, $L_D=2.36$ nm and $\gamma^2=0.188$ V. At $v=1$ the depletion formula gives $u=0.312$, and smaller $v$ gives less. Your window is absent.

\textbf{Student:} And at large $V$, $W$ grows forever?

\textbf{Lecturer:} By convention we stop it at $\psi_s=2\phi_F$, $\phi_F=\phi_t\ln(N_A/n_i)$, where the surface electron density $(n_i^2/N_A)e^{2\phi_F/\phi_t}$ reaches $N_A$. Further semiconductor charge is assigned to electrons:
\begin{equation}
W_{max}=\sqrt{\frac{4\varepsilon\phi_t\ln(N_A/n_i)}{qN_A}}=2L_D\sqrt{\ln\frac{N_A}{n_i}} .
\end{equation}
With an assumed $n_i=10^{10}\ \mathrm{cm^{-3}}$, this model has $2\phi_F=1.01$ V and $W_{max}=20.9$ nm. The hole tail lowers the equivalent width by 1.3\,\%, to leading order.

\textbf{Student:} Surely so thin an oxide takes no voltage?

\textbf{Lecturer:} Check the onset voltage:
\begin{equation}
V_T=2\phi_F\left(1+\frac{2\lambda}{W_{max}}\right)=1.44\ \mathrm{V}.
\end{equation}
The oxide takes 0.435 V. Its share equals the silicon's at $t_{ox}=\varepsilon_{ox}W_{max}/(2\varepsilon)=3.48$ nm. Far below that thickness $V_T\to2\phi_F$; far above, $V_T$ grows linearly with $t_{ox}$.

\textbf{Student:} At least $W_{max}\propto N_A^{-1/2}$?

\textbf{Lecturer:} With a logarithmic correction, at fixed $T$ and $n_i$:
\begin{equation}
\frac{d\ln W_{max}}{d\ln N_A}=-\frac12+\frac{1}{2\ln(N_A/n_i)} ,
\end{equation}
here −0.474. The slope tends to $-1/2$ for $N_A\gg n_i$ and vanishes at $\ln(N_A/n_i)=1$. There $u=2$, the hole-tail crossover, so the premise $u\gg1$ has already failed. At fixed $N_A$, the slope against $n_i$ is $-1/[2\ln(N_A/n_i)]=-0.0256$, so my assumed $n_i$ enters weakly.